SURFACE PIEZOELECTRICITY IN A BENT SrTiO₃ SLAB: SOLUTION KEY

QUESTION

A slab of SrTiO₃ has the same termination, SrO or TiO₂, on both faces and lies between ideal metal electrodes. Its interior has thickness h and permittivity ε_b. Each face carries a layer of thickness l and permittivity ε_s which is piezoelectric. The slab is bent with curvature G.

(a) Find the short-circuit electric displacement D and the effective coefficient μ = D/G.
(b) Reduce μ to dimensionless groups.
(c) Find the limits of thin and thick slabs, with leading corrections.
(d) Do the same for ε_b, ε_s, l and the piezoelectric constant.
(e) Find the open-circuit voltage and check it against (a).
(f) Evaluate a model of each termination.

CONVENTIONS AND PREMISES

The z axis is normal to the slab, with z = 0 at mid-thickness. Bending is cylindrical: the in-plane strain along x is u(z) = u₀ + Gz, and the in-plane strain along y is zero. A positive G stretches the upper face relative to the lower one. The faces are free of normal stress, and all coefficients are effective ones for this mechanical condition. The response is taken to first order in u₀ and G, and the slab contains no free charge.

The constitutive relations for the z components are

 upper layer: D = ε_s E + e u
 interior: D = ε_b E + ε_b f G
 lower layer: D = ε_s E − e u

Here e is the piezoelectric constant of the upper layer in C/m². The reflection z → −z exchanges the layers, keeps u and reverses D and E, so the lower layer has the constant −e. The flexocoupling voltage f of the interior is in volts, and the bulk flexoelectric coefficient is μ_b = ε_b f. The layers are given no strain-gradient term of their own. The parameters e, l, ε_s and f are held fixed when ε_b is varied.

Three abbreviations are used throughout:

 κ = ε_b/ε_s, V_s = e l/ε_s, h* = 2lκ.

PART (a): THE SHORT-CIRCUIT RESPONSE [6 marks]

Without free charge, D is the same in all three regions to first order in G. It equals the free charge per area on the lower electrode. Short circuit requires the integral of E over the whole thickness to vanish.

The mean strain is u₀ + G(h + l)/2 in the upper layer and u₀ − G(h + l)/2 in the lower layer. The three contributions to the integral of E are therefore

 upper layer: lD/ε_s − V_s [u₀ + G(h + l)/2]
 interior: hD/ε_b − f G h
 lower layer: lD/ε_s + V_s [u₀ − G(h + l)/2]

The uniform strain u₀ cancels, so the position of the neutral plane does not matter. The bending terms add, because the strain and the piezoelectric constant both change sign between the faces. Setting the sum to zero gives

 D (2l/ε_s + h/ε_b) = G [V_s (h + l) + f h].

Multiplication by ε_b and division by G gives the result:

 μ = ε_b [(f + V_s) h + V_s l] / (h + h*).  (1)

It separates into a surface and a bulk part:

 μ_surf = e l κ (h + l)/(h + h*), μ_bulk = μ_b h/(h + h*).  (2)

For l ≪ h the factor h + l in the surface part may be replaced by h. The surface displacement then becomes

 D_surf = e l G h/(2l + h ε_s/ε_b).

PART (b): DIMENSIONAL ANALYSIS [4 marks]

The relation connects seven quantities: μ, e, l, h, ε_s, ε_b and f. Their units are built from the coulomb, the metre and the volt, and all three are needed independently. Hence there are 7 − 3 = 4 dimensionless groups. A convenient choice is

 M = μ/(e l), x = h/l, κ = ε_b/ε_s, φ = f/V_s.

Dimensional analysis gives M = F(x, κ, φ) but leaves F open. Equation (1) fixes it:

 M = κ [(1 + φ) x + 1]/(x + 2κ).  (3)

The curvature is absent from the groups because the response is linear and μ is a ratio.

PART (c): THIN AND THICK SLABS [8 marks]

Let h → 0 and h → ∞ in equation (1):

 μ₀ = e l/2, μ_∞ = ε_b (f + V_s) = μ_b + e l κ.  (4)

The first limit is that of two layers in contact. Each has a mean strain of magnitude Gl/2 and a piezoelectric polarisation eGl/2 of the same direction, so D = eGl/2 with E averaging to zero.

The second limit contains the thick-slab surface coefficient e l ε_b/ε_s. It is independent of h and proportional to ε_b, as is μ_b. A measurement of dμ_∞/dε_b in this model would give the sum f + V_s, and not f by itself.

Since μ₀ h* = ε_b V_s l, equation (1) is a weighted mean of the two limits:

 μ = (h μ_∞ + h* μ₀)/(h + h*).  (5)

At h = h* the coefficient lies halfway between them. This defines the crossover thickness h* = 2l ε_b/ε_s.

Thick side, h ≫ h*. Equation (5) gives

 μ − μ_∞ = −(μ_∞ − μ₀) h*/(h + h*),

and hence, to leading order,

 μ ≈ μ_∞ − (μ_∞ − μ₀) h*/h.  (6)

The leading term overstates the deviation from the plateau by the fraction h*/h, because the ratio of the two expressions is 1 + h*/h.

For f = 0 the same expansion reads

 μ_surf ≈ e l κ [1 − (2κ − 1) l/h].

The term 2κ comes from the voltage across the surface layers, and the term 1 from the larger strain at their centres. At κ = 1/2 the two cancel. Then μ₀ = μ_∞, and equation (5) makes the surface coefficient independent of h at every thickness.

Thin side, h ≪ h*. Equation (5) gives

 μ − μ₀ = (μ_∞ − μ₀) h/(h + h*),

with the leading form

 μ ≈ μ₀ + (h ε_s/2l) [f + V_s − V_s/(2κ)].  (7)

Here the leading term overstates the change from μ₀ by the fraction h/h*.

If κ ≫ 1, there is a window l ≪ h ≪ h*. In it the surface part is approximately e h/2, and the bulk part is approximately μ_b h/h* = f ε_s h/(2l). Both grow in proportion to h, and neither depends on ε_b.

PART (d): THE OTHER PARAMETERS [8 marks]

Bulk permittivity. Define

 A = f + V_s (1 + l/h), ε_b* = h ε_s/(2l).

Equation (1) becomes μ = A ε_b/(1 + ε_b/ε_b*), with the limits

 ε_b ≪ ε_b*: μ ≈ A ε_b (1 − ε_b/ε_b*)
 ε_b ≫ ε_b*: μ ≈ A ε_b* (1 − ε_b*/ε_b)

The saturation value is

 A ε_b* = e(h + l)/2 + f ε_s h/(2l).

Proportionality to the bulk permittivity thus belongs to the side ε_b ≪ ε_b*. At ε_b = ε_b* the coefficient is half its saturation value.

Surface permittivity. With ε_s* = 2l ε_b/h, equation (1) becomes

 μ = [e(h + l)/2 + μ_b ε_s/ε_s*]/(1 + ε_s/ε_s*).

This is a weighted mean of e(h + l)/2 and μ_b. Its two sides are

 ε_s ≪ ε_s*: μ ≈ e(h + l)/2 + [μ_b − e(h + l)/2] ε_s/ε_s*
 ε_s ≫ ε_s*: μ ≈ μ_b + [e(h + l)/2 − μ_b] ε_s*/ε_s

A layer of low permittivity takes up the voltage and suppresses the bulk contribution. A layer of high permittivity makes its own contribution vanish, because V_s falls as 1/ε_s.

Layer thickness at fixed e. With l* = h/(2κ), the two sides are

 l ≪ l*: μ ≈ μ_b + κ l (e − 2μ_b/h)
 l ≫ l*: μ ≈ e l/2 + e(h − l*)/2

The second form holds when l is also large compared with h and with the length |μ_b/e|; the omitted terms then fall as 1/l. The first correction in the small-l form contains the added surface response and the loss of bulk response through the layers.

One condition governs these crossovers. Each of h = h*, ε_b = ε_b*, ε_s = ε_s* and l = l* is the equation

 h ε_s = 2l ε_b.  (8)

It states that the interior and the two layers together have equal capacitance per area.

Piezoelectric constant. The response is linear in e, so its expansion ends after the first power. From equation (2), for f ≠ 0,

 μ_surf/μ_bulk = (V_s/f)(1 + l/h).  (9)

The bulk part dominates when the magnitude of this ratio is small compared with 1, and the surface part when it is large. The crossover is at magnitude 1. For the sign that opposes the bulk, the total vanishes at

 e₀ = −f ε_s h/[l(h + l)].  (10)

Flexocoupling voltage. The response is linear in f as well. Equation (9) gives the crossover |f| = |V_s|(1 + l/h).

PART (e): OPEN CIRCUIT AS A CHECK [4 marks]

With no charge on the electrodes, D = 0. The integral of E found in part (a) then gives the potential of the upper face relative to the lower one:

 U = G [f h + V_s (h + l)] = G A h.  (11)

This voltage does not contain ε_b. The capacitance per area of the three regions in series is

 C_A = 1/(2l/ε_s + h/ε_b).

The product C_A U equals the short-circuit displacement of part (a). The factor ε_b in the thick-slab coefficient therefore enters through the capacitance of the interior, for the bulk and the surface term alike.

PART (f): NUMBERS FOR THE TWO TERMINATIONS [8 marks]

Compiled values for SrTiO₃ at room temperature are a static dielectric constant of 310 (Jiawang Hong 2013) and a lattice constant of 0.3905 nm (Yubo Zhang 2017). The first is used for ε_b/ε₀. Each surface layer is assumed to be one lattice constant thick, l = a.

The remaining parameters are assumed, and the results below belong to the model. The flexocoupling voltage is assumed to be f = 1 V for both slabs. The SrO-terminated model has an assumed e = 1 C/m² and an assumed ε_s/ε₀ = 30. The TiO₂-terminated model has an assumed e = −1.5 C/m² and an assumed ε_s/ε₀ = 40.

The characteristic quantities are:

Quantity | SrO model | TiO₂ model
κ | 10.3 | 7.75
V_s (V) | 1.47 | −1.65
h* (nm) | 8.07 | 6.05
μ₀ (C/m) | 1.95 × 10⁻¹⁰ | −2.93 × 10⁻¹⁰
e l κ (C/m) | 4.04 × 10⁻⁹ | −4.54 × 10⁻⁹
μ_∞ (C/m) | 6.78 × 10⁻⁹ | −1.79 × 10⁻⁹

The bulk coefficient is μ_b = 2.74 × 10⁻⁹ C/m in both models. In the SrO model the surface term has the sign of the bulk term and increases the total. In the TiO₂ model it has the opposite sign and the larger magnitude, so μ_∞ is negative. There μ₀ is negative too, and the weighted mean (5) keeps μ negative at every thickness. Within the model, a change of termination reverses the sign of the total response although the interior is unchanged.

Equation (1) gives the thickness dependence:

h (nm) | μ, SrO (C/m) | μ/μ_∞, SrO | μ, TiO₂ (C/m) | μ/μ_∞, TiO₂
5 | 2.71 × 10⁻⁹ | 0.400 | −9.72 × 10⁻¹⁰ | 0.542
20 | 4.89 × 10⁻⁹ | 0.721 | −1.45 × 10⁻⁹ | 0.806
100 | 6.29 × 10⁻⁹ | 0.927 | −1.71 × 10⁻⁹ | 0.952
1000 | 6.73 × 10⁻⁹ | 0.992 | −1.79 × 10⁻⁹ | 0.995

The slab of 5 nm is on the thin side of both crossovers, and the other three are on the thick side.

For h = 20 nm the crossovers in the other parameters are:

Crossover | SrO model | TiO₂ model
ε_b*/ε₀ | 768 | 1020
ε_s*/ε₀ | 12.1 | 12.1
l* (nm) | 0.968 | 1.29

The entry for ε_s* is common to both models because it contains l, h and ε_b, which they share.

Approach to the plateau. Let r = μ₀/μ_∞. In both models r lies between 0 and 1. The fractional shortfall 1 − μ/μ_∞ is (1 − r)h*/(h + h*), so it equals a chosen value δ at

 h_δ = h* [(1 − r)/δ − 1].  (12)

For δ = 0.05 this thickness is 149 nm in the SrO model and 95.2 nm in the TiO₂ model.

Test of the leading correction. At h = 100 nm in the SrO model, equation (6) gives a fractional shortfall of 0.0784, and the full expression gives 0.0725. Their ratio is 1 + h*/h = 1.081, as derived in part (c).

Cancellation. At h = 100 nm, with the other parameters of the TiO₂ model, equation (10) gives e₀ = −0.903 C/m². The assumed constant is more negative than this, which is why the surface term prevails.

Charge and voltage. Take the SrO model at h = 100 nm with a curvature of 1000 m⁻¹. The short-circuit displacement is D = 6.29 × 10⁻⁶ C/m², and the open-circuit voltage is U = 0.248 mV. Multiplying U by the series capacitance C_A = 0.0254 F/m² returns D.

FINAL RESULT

 μ = (h μ_∞ + h* μ₀)/(h + h*), with μ_∞ = ε_b (f + e l/ε_s), μ₀ = e l/2 and h* = 2l ε_b/ε_s.

For h ≫ h* the surface contribution tends to e l ε_b/ε_s, which is independent of thickness and scales with the bulk permittivity like the bulk term. The result rests on linear response, cylindrical bending, uniform layers with opposite piezoelectric constants, and the absence of free charge in the slab.